## Worked problem: Auger-limited plasma in the base of a silicon rectifier

### Statement

A silicon power rectifier carries a forward current density $J$ from a p⁺ emitter into a long, lightly doped base. The base occupies $x>0$, with $x=0$ at the emitter edge, and currents along $+x$ are positive. The injected electrons and holes form a quasi-neutral plasma. The base doping and the equilibrium carrier densities are neglected against the injected density, so that $n=p$.

The forward current density is $J=$ 2000 A/cm². Four parameters are assumed for a model diode.

| Assumed parameter | Symbol | Value |
|---|---|---|
| Ambipolar Auger coefficient | $C=c_n+c_p$ | 2 × 10⁻³⁰ cm⁶/s |
| Electron diffusion coefficient | $D_n$ | 18 cm²/s |
| Hole diffusion coefficient | $D_p$ | 9 cm²/s |
| High-level Shockley–Read–Hall (SRH) lifetime | $\tau_{HL}$ | 2 × 10⁻⁵ s |

The emitter is ideal: no electron current crosses $x=0$. The base is treated as half-infinite, with $p$ and $dp/dx$ tending to zero at large $x$. Conditions are steady and one-dimensional, both diffusion coefficients are constant, and the Einstein relation holds for both carriers.

1. With Auger recombination alone, derive $p(x)$ and the relation between $J$ and the edge density $p(0)$. Evaluate the edge density and the length over which the plasma falls to half of it.
2. Find the density above which Auger recombination is faster than SRH recombination.
3. Include both channels. Find the corrected edge density, the profile, and the current density at which the two rates are equal at the junction.
4. Find how much of the total recombination current is due to SRH recombination.

### Solution

#### 1. Auger recombination alone

**Transport equation.** Let $\mathcal{E}$ be the electric field, $V_T$ the thermal voltage and $q$ the elementary charge. With $n=p$ and mobilities $D_n/V_T$ and $D_p/V_T$, the current densities are

$$J_p=qD_p\left(\frac{p\,\mathcal{E}}{V_T}-\frac{dp}{dx}\right),\qquad J_n=qD_n\left(\frac{p\,\mathcal{E}}{V_T}+\frac{dp}{dx}\right).$$

Dividing each by its diffusion coefficient and subtracting removes the field:

$$\frac{J_p}{D_p}-\frac{J_n}{D_n}=-2q\,\frac{dp}{dx}. \tag{1}$$

For a recombination rate $R$ per unit volume, steady continuity requires $dJ_p/dx=-qR$ and $dJ_n/dx=+qR$. Differentiating (1) then gives

$$D_a\frac{d^2p}{dx^2}=R,\qquad D_a=\frac{2D_nD_p}{D_n+D_p}. \tag{2}$$

The assumed coefficients give $D_a=$ 12.0 cm²/s.

**Profile.** The Auger rate is $c_n n^2p+c_p np^2$, which becomes $Cp^3$ for $n=p$. Multiply (2) by $dp/dx$ and integrate from $x$ to infinity, where both $p$ and its slope vanish:

$$\frac{D_a}{2}\left(\frac{dp}{dx}\right)^2=\frac{C}{4}\,p^4 .$$

The density falls away from the emitter, so the negative root applies:

$$\frac{dp}{dx}=-\frac{p^2}{\kappa},\qquad \kappa=\sqrt{\frac{2D_a}{C}}. \tag{3}$$

Separating variables gives $1/p=1/p_A+x/\kappa$, where $p_A$ is the edge density with Auger recombination alone. Hence

$$p(x)=\frac{p_A}{1+x/\ell_A},\qquad \ell_A=\frac{\kappa}{p_A}. \tag{4}$$

The density is half its edge value at $x=\ell_A$.

**Current at the emitter.** With $J_n(0)=0$, the whole current at the edge is hole current, and (1) gives

$$J=-2qD_p\left.\frac{dp}{dx}\right|_{0}. \tag{5}$$

The factor 2 arises because the field that holds the electron current at zero drives a hole drift current equal to the hole diffusion current. Inserting (3) yields

$$J=2qD_p\,p_A^2\sqrt{\frac{C}{2D_a}} . \tag{6}$$

Thus $p_A\propto\sqrt J$ and $\ell_A\propto 1/\sqrt J$. A fourfold current doubles the edge density and halves the length $\ell_A$.

**Numbers.** It is convenient to define the magnitude of the edge gradient, $g_0=J/(2qD_p)$. Its units are

$$\frac{\mathrm{A\,cm^{-2}}}{\mathrm{A\,s}\;\mathrm{cm^2\,s^{-1}}}=\mathrm{cm^{-4}},$$

and its value is 6.94 × 10²⁰ cm⁻⁴. The units of $\kappa$ are

$$\sqrt{\frac{\mathrm{cm^2\,s^{-1}}}{\mathrm{cm^6\,s^{-1}}}}=\mathrm{cm^{-2}},$$

and its value is 3.46 × 10¹⁵ cm⁻². Equation (6) becomes $p_A^2=g_0\kappa$, which has units of cm⁻⁶. Therefore

- $p_A=\sqrt{g_0\kappa}=$ 1.550 × 10¹⁸ cm⁻³,
- $\ell_A=\kappa/p_A=$ 22.3 µm.

#### 2. Density at which the rates are equal

For a constant high-level lifetime, the SRH rate is $p/\tau_{HL}$. The Auger rate exceeds it when $Cp^3>p/\tau_{HL}$, that is, when

$$p>p_c,\qquad p_c=\frac{1}{\sqrt{C\tau_{HL}}}. \tag{7}$$

The product $C\tau_{HL}$ has units of cm⁶, so $p_c$ is a density. Its value is 1.58 × 10¹⁷ cm⁻³. The ratio of the Auger rate to the SRH rate at any point is $(p/p_c)^2$.

#### 3. Both channels together

**Edge density.** The transport equation is now

$$D_a\frac{d^2p}{dx^2}=\frac{p}{\tau_{HL}}+Cp^3 .$$

The same integration as before gives

$$\left(\frac{dp}{dx}\right)^2=\frac{p^2}{L_a^2}+\frac{p^4}{\kappa^2},\qquad L_a=\sqrt{D_a\tau_{HL}}. \tag{8}$$

Equation (5) does not depend on the form of $R$, so the edge gradient still has magnitude $g_0$. Let $p_0$ be the edge density with both channels. Setting $x=0$ in (8), multiplying by $\kappa^2$, and using $\kappa^2/L_a^2=2p_c^2$ and $g_0\kappa=p_A^2$ gives

$$p_0^4+2p_c^2\,p_0^2-p_A^4=0 .$$

The positive root for $p_0^2$ is

$$p_0^2=\sqrt{p_c^4+p_A^4}-p_c^2 . \tag{9}$$

Its value is $p_0=$ 1.542 × 10¹⁸ cm⁻³, which is 0.52 percent below $p_A$.

Equation (9) contains both injection laws. Since $p_A^2\propto J$, the limit $p_A\ll p_c$ gives $p_0\to p_A^2/(\sqrt2\,p_c)=g_0L_a$, which is proportional to $J$. The limit $p_A\gg p_c$ gives $p_0\to p_A$, which is proportional to $\sqrt J$.

**Current for equal rates at the junction.** Setting $p_0=p_c$ in (9) gives $p_A^2=\sqrt3\,p_c^2$. With (6), the corresponding current density is

$$J_c=\frac{2\sqrt3\,qD_p\,p_c^2}{\kappa}. \tag{10}$$

The units are $\mathrm{A\,s}\cdot\mathrm{cm^2\,s^{-1}}\cdot\mathrm{cm^{-6}}/\mathrm{cm^{-2}}=\mathrm{A\,cm^{-2}}$, and the value is $J_c=$ 36.0 A/cm². The stated current density lies above it, so Auger recombination is the faster channel at the junction.

**Profile.** Equation (8) is solved by

$$p(x)=\frac{\sqrt2\,p_c}{\sinh\!\left[(x+x_0)/L_a\right]},\qquad x_0=L_a\,\operatorname{arsinh}\frac{\sqrt2\,p_c}{p_0}. \tag{11}$$

To verify this, write $u=(x+x_0)/L_a$. Differentiation gives $(dp/dx)^2=(p^2/L_a^2)\coth^2u$. Then $\coth^2u=1+1/\sinh^2u=1+p^2/(2p_c^2)$ reproduces (8). The choice of $x_0$ makes $p(0)=p_0$.

For $\tau_{HL}\to\infty$ at fixed $p_0$, the hyperbolic sine reduces to its argument. Since $\sqrt2\,p_cL_a=\kappa$, equation (11) becomes $p=\kappa/(x+x_0)$ with $x_0=\kappa/p_0$, which is the Auger profile (4).

The lengths are $L_a=$ 155 µm and $x_0=$ 22.4 µm. The two profiles at the same current density are compared below.

| $x$ (µm) | $p$, Auger alone (cm⁻³) | $p$, both channels (cm⁻³) | Auger rate / SRH rate, both channels |
|---|---|---|---|
| 0 | 1.550 × 10¹⁸ | 1.542 × 10¹⁸ | 95.1 |
| 25 | 7.32 × 10¹⁷ | 7.20 × 10¹⁷ | 20.7 |
| 50 | 4.79 × 10¹⁷ | 4.62 × 10¹⁷ | 8.52 |
| 100 | 2.83 × 10¹⁷ | 2.56 × 10¹⁷ | 2.61 |
| 200 | 1.56 × 10¹⁷ | 1.13 × 10¹⁷ | 0.509 |

The rates are equal where $p=p_c$. Equation (11) places this point at

$$x_c=L_a\operatorname{arsinh}\sqrt2-x_0,$$

which is 155 µm from the junction. SRH recombination is the faster channel beyond it.

#### 4. Division of the recombination current

Integrating (2) over the base gives the total recombination current density:

$$J_{\rm rec}=q\int_0^\infty R\,dx=qD_ag_0=\frac{D_n}{D_n+D_p}\,J . \tag{12}$$

Its value is 1330 A/cm². The remaining part of $J$ is the hole current at large $x$, where (1) with zero gradient requires $J_p/J_n=D_p/D_n$.

The SRH part follows from the number $N$ of electron–hole pairs per unit area. Using $\int du/\sinh u=\ln\tanh(u/2)$,

$$N=\int_0^\infty p\,dx=\kappa\,\ln\coth\frac{x_0}{2L_a},\qquad J_{\rm SRH}=\frac{qN}{\tau_{HL}}. \tag{13}$$

The results are $N=$ 9.11 × 10¹⁵ cm⁻² and $J_{\rm SRH}=$ 73.0 A/cm². SRH recombination therefore supplies 5.5 percent of the total recombination current. At the junction its share of the local rate is $1/[1+(p_0/p_c)^2]$, or 1.0 percent. The integrated share is larger because the SRH share of the local rate rises as $p$ falls along the base.

The pair number also shows why the lifetime must be retained in the tail. For the Auger profile (4), the number of pairs between the junction and a depth $w$ is

$$\int_0^w p\,dx=\kappa\ln\!\left(1+\frac{w}{\ell_A}\right),$$

which grows without bound as $w\to\infty$. With a finite $\tau_{HL}$, the profile (11) decays exponentially at large $x$, and the pair number (13) is finite.

### Results

For the model diode at 2000 A/cm², Auger recombination alone gives an edge density of 1.550 × 10¹⁸ cm⁻³ and a half-density length of 22.3 µm. Including the assumed SRH lifetime lowers the edge density by 0.52 percent, to 1.542 × 10¹⁸ cm⁻³, and makes the pair number in the half-infinite base finite.